# Hund's Third Rule from One Stretched Determinant: test program

```python
# Result under test: inside the Hund ground term (L, S) of n electrons in shell l,
#   zeta * sum_i l_i.s_i  acts as  lam * L.S,
#   lam = +zeta/(2S) below half filling, lam = -zeta/(2S) above half filling,
# so the lowest level has J = |L-S| below and J = L+S above half filling.
# zeta: one-electron spin-orbit energy; L, S, J: total orbital, spin and full
# angular momentum in units of hbar. Shell matrices below are in units of zeta.
# Example: Ti 3d2 4s2, spherical self-consistent field, local exchange only.
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh
from sympy.physics.wigner import gaunt


def many_body(one, dets, index):
    """Matrix of a one-electron operator between sorted determinants."""
    mat = np.zeros((len(dets), len(dets)))
    for col, det in enumerate(dets):
        for q in det:
            for p in np.nonzero(one[:, q])[0]:
                p = int(p)
                if p == q:
                    mat[col, col] += one[p, q]
                elif p not in det:
                    between = sum(min(p, q) < o < max(p, q) for o in det)
                    new = tuple(sorted([o for o in det if o != q] + [p]))
                    mat[index[new], col] += (-1) ** between * one[p, q]
    return mat


def shell_operators(l, n):
    """Total operators for n electrons; spin-up orbitals first, m descending."""
    orbs = [(m, s) for s in (0.5, -0.5) for m in range(l, -l - 1, -1)]
    size = len(orbs)
    lz = np.diag([float(m) for m, s in orbs])
    sz = np.diag([s for m, s in orbs])
    lp, sp = np.zeros((size, size)), np.zeros((size, size))
    for b, (m, s) in enumerate(orbs):
        if m < l:
            lp[orbs.index((m + 1, s)), b] = np.sqrt(l * (l + 1) - m * (m + 1))
        if s < 0:
            sp[orbs.index((m, 0.5)), b] = 1.0
    so = lz @ sz + 0.5 * (lp @ sp.T + lp.T @ sp)
    dets = list(combinations(range(size), n))
    index = {d: i for i, d in enumerate(dets)}
    Lz, Sz, Lp, Sp, SO = [many_body(o, dets, index) for o in (lz, sz, lp, sp, so)]
    one = np.eye(len(dets))
    return dict(orbs=orbs, dets=dets, Lz=Lz, Sz=Sz, Lp=Lp, Sp=Sp, SO=SO,
                L2=Lp.T @ Lp + Lz @ (Lz + one), S2=Sp.T @ Sp + Sz @ (Sz + one),
                LS=Lz @ Sz + 0.5 * (Lp @ Sp.T + Lp.T @ Sp))


def analyse_term(ops, L, S):
    """Project spin-orbit coupling on a term that occurs once."""
    w, v = np.linalg.eigh(ops["L2"] + np.pi * ops["S2"])
    P = v[:, abs(w - L * (L + 1) - np.pi * S * (S + 1)) < 1e-6]
    assert P.shape[1] == round((2 * L + 1) * (2 * S + 1))
    h, ls = P.T @ ops["SO"] @ P, P.T @ ops["LS"] @ P
    lam = np.sum(h * ls) / np.sum(ls * ls) if L * S > 0 else np.nan
    return h, ls, lam


print("Hund terms of d^n; energies in units of zeta")
for l, fillings in ((1, range(1, 6)), (2, range(1, 10)), (3, (2, 3, 11, 12))):
    for n in fillings:
        ops = shell_operators(l, n)
        L, S = ops["Lz"][0, 0], ops["Sz"][0, 0]
        assert abs(L - S * (2 * l + 1 - 2 * S)) < 1e-12
        assert np.allclose(ops["Lp"][:, 0], 0) and np.allclose(ops["Sp"][:, 0], 0)
        same = ((abs(np.diag(ops["Lz"]) - L) < 1e-9)
                & (abs(np.diag(ops["Sz"]) - S) < 1e-9))
        assert same.sum() == 1
        h, ls, lam = analyse_term(ops, L, S)
        levels = np.linalg.eigvalsh(h)
        ground_J = (np.sum(levels - levels[0] < 1e-8) - 1) / 2
        if n == 2 * l + 1:
            assert L == 0 and np.allclose(h, 0, atol=1e-9) and ground_J == S
        else:
            rule = (1 if n < 2 * l + 1 else -1) / (2 * S)
            assert np.allclose(h, rule * ls, atol=1e-9)
            assert abs(ops["SO"][0, 0] - rule * L * S) < 1e-12
            J_values = np.arange(abs(L - S), L + S + 1)
            expected = sorted(rule / 2 * (J * (J + 1) - L * (L + 1) - S * (S + 1))
                              for J in J_values for _ in range(round(2 * J + 1)))
            assert np.allclose(levels, expected, atol=1e-9)
            assert ground_J == (abs(L - S) if n < 2 * l + 1 else L + S)
        if l == 2:
            text = "undefined" if np.isnan(lam) else f"{lam:+.4f}"
            print(f"n={n} L={L:.0f} S={S:.1f} determinant element="
                  f"{ops['SO'][0, 0]:+.2f} lambda={text} ground J={ground_J:.1f}")

d3 = shell_operators(2, 3)
for name, L, S, expected in (("4P", 1, 1.5, 1 / 3), ("2H", 5, 0.5, 1 / 5)):
    h, ls, lam = analyse_term(d3, L, S)
    assert np.allclose(h, lam * ls, atol=1e-9) and abs(lam - expected) < 1e-9
    print(f"d3 {name}: lambda/zeta = {lam:.4f}, 1/(2S) = {1 / (2 * S):.4f}")

# Radial problem in atomic units: u(r) = r R(r), Gaussian basis, logarithmic grid.
x = np.linspace(np.log(1e-6), np.log(60.0), 3000)
r, dx = np.exp(x), x[1] - x[0]
alpha = constants.fine_structure
exponents = 0.02 * 2.2 ** np.arange(21)


def integrate(f):
    return np.sum(f * r) * dx


def running_integral(f):
    return cumulative_trapezoid(f * r, dx=dx, initial=0)


radial_basis = {}
for l in (0, 1, 2):
    u = np.array([r ** (l + 1) * np.exp(-a * r * r) for a in exponents])
    u /= np.sqrt(np.sum(u * u * r, axis=1) * dx)[:, None]
    du = ((l + 1) / r - 2 * exponents[:, None] * r) * u
    kinetic = 0.5 * ((du * r * dx) @ du.T + (u * (l * (l + 1) / r * dx)) @ u.T)
    radial_basis[l] = (u, kinetic, (u * r * dx) @ u.T)


def radial_orbitals(l, V):
    u, kinetic, overlap = radial_basis[l]
    energies, c = eigh(kinetic + (u * (V * r * dx)) @ u.T, overlap)
    return energies, c.T @ u


def spin_orbit_energy(u, slope):
    return alpha ** 2 / 2 * integrate(u * u * slope / r)


def slater_integral(u, k):
    return 2 * integrate(u * u / r ** (k + 1) * running_integral(u * u * r ** k))


# One-electron ion: compare zeta with the Dirac splitting of the 3d level.
charge = 5


def dirac_energy(n, j):
    k = j + 0.5
    root = n - k + np.sqrt(k * k - (charge * alpha) ** 2)
    return 1 / np.sqrt(1 + (charge * alpha / root) ** 2) / alpha ** 2


ion_3d = radial_orbitals(2, -charge / r)[1][0]
ion_zeta = spin_orbit_energy(ion_3d, charge / r ** 2)
dirac_zeta = (dirac_energy(3, 2.5) - dirac_energy(3, 1.5)) / 2.5
assert abs(ion_zeta / dirac_zeta - 1) < 0.01  # higher orders in (Z alpha)^2 remain
ion_2p = radial_orbitals(1, -charge / r)[1][0]
assert abs(slater_integral(ion_2p, 2) / (45 / 512 * charge) - 1) < 2e-3

# Self-consistent Ti atom, 1s2 2s2 2p6 3s2 3p6 3d2 4s2.
Z = 22
occupations = {0: [2, 2, 2, 2], 1: [6, 6], 2: [2]}
V = -(1 + (Z - 1) / (1 + 2 * r) ** 2) / r
for cycle in range(500):
    shell_density = np.zeros_like(r)
    for l, occ in occupations.items():
        energies, orbitals = radial_orbitals(l, V)
        for i, electrons in enumerate(occ):
            shell_density += electrons * orbitals[i] ** 2
    enclosed = running_integral(shell_density)
    outer = running_integral(shell_density / r)
    exchange = -(3 * shell_density / (4 * np.pi ** 2 * r ** 2)) ** (1 / 3)
    V_new = (enclosed - Z) / r + outer[-1] - outer + exchange
    change = np.max(abs(r * (V_new - V)))
    if change < 1e-8:
        break
    V = V + 0.25 * (V_new - V)
assert change < 1e-8 and abs(enclosed[-1] - Z) < 1e-3
energies_3d, orbitals_3d = radial_orbitals(2, V)
u3d = orbitals_3d[0]
slope = (Z - enclosed) / r ** 2 + np.gradient(exchange, x) / r
assert energies_3d[0] < 0 and np.all(slope[r < 10] > 0)
# Zero mean radial force: <dV/dr> = l(l+1)<1/r^3>, independent of the energy fit.
force_ratio = integrate(u3d ** 2 * slope) / (6 * integrate(u3d ** 2 / r ** 3))
assert abs(force_ratio - 1) < 0.01

to_cm = constants.value("hartree-inverse meter relationship") / 100
zeta = spin_orbit_energy(u3d, slope) * to_cm
F = {k: slater_integral(u3d, k) * to_cm for k in (2, 4)}
lam = zeta / 2  # S = 1, less than half filled
cm_to_meV = constants.h * constants.c * 100 / constants.e * 1000

# Coulomb repulsion in all 45 states of d2; the common shift F0 is left out.
d2 = shell_operators(2, 2)
orbs, dets = d2["orbs"], d2["dets"]
ck = {(k, a, b): float(gaunt(2, k, 2, -a, a - b, b)) * (-1) ** a
      * np.sqrt(4 * np.pi / (2 * k + 1))
      for k in (2, 4) for a in range(-2, 3) for b in range(-2, 3)}


def repulsion(a, b, c, d):
    (ma, sa), (mb, sb), (mc, sc), (md, sd) = [orbs[i] for i in (a, b, c, d)]
    if sa != sc or sb != sd or ma + mb != mc + md:
        return 0.0
    return sum(F[k] * ck[k, ma, mc] * ck[k, md, mb] for k in (2, 4))


coulomb = np.array([[repulsion(a, b, c, d) - repulsion(a, b, d, c)
                     for c, d in dets] for a, b in dets])
assert np.allclose(coulomb, coulomb.T, atol=1e-6)
for square in (d2["L2"], d2["S2"]):
    assert np.allclose(coulomb @ square, square @ coulomb, atol=1e-5)
terms, states = np.linalg.eigh(coulomb)
assert terms[20] - terms[0] < 1e-5 and terms[21] - terms[0] > 10 * zeta
ground = states[:, :21]
assert np.allclose(ground.T @ d2["L2"] @ ground, 12 * np.eye(21), atol=1e-6)
assert np.allclose(ground.T @ d2["S2"] @ ground, 2 * np.eye(21), atol=1e-6)
next_states = states[:, abs(terms - terms[21]) < 1e-5]
next_L2 = np.trace(next_states.T @ d2["L2"] @ next_states) / next_states.shape[1]
next_S2 = np.trace(next_states.T @ d2["S2"] @ next_states) / next_states.shape[1]


def full_levels(z):
    w = np.linalg.eigvalsh(coulomb + z * d2["SO"]) - terms[0]
    groups = (w[:5], w[5:12], w[12:21])
    assert all(np.ptp(g) < 1e-5 for g in groups)
    return np.array([g.mean() for g in groups])


J = np.array([2, 3, 4])
first = lam / 2 * (J * (J + 1) - 12 - 2)
full = full_levels(zeta)
correction = full - first
half_correction = full_levels(zeta / 2) - first / 2
scaling = correction[0] / half_correction[0]
assert abs(correction[1]) < 1e-5
assert abs(scaling - 4) < 0.3  # third order in zeta remains
assert np.max(abs(correction)) < 0.1 * zeta

print("Ti 3d2 4s2, local exchange, no correlation")
print(f"3d orbital energy = {energies_3d[0] * to_cm:.0f} cm^-1")
print(f"radial force balance ratio = {force_ratio:.5f}")
print(f"one-electron ion, nuclear charge = {charge}")
print(f"ion 3d zeta / Dirac value = {ion_zeta / dirac_zeta:.5f}")
print(f"zeta(3d) = {zeta:.2f} cm^-1")
print(f"lambda(3F) = {lam:.2f} cm^-1 = {lam * cm_to_meV:.3f} meV")
print(f"Slater F2 = {F[2]:.0f} cm^-1, F4 = {F[4]:.0f} cm^-1")
print(f"next term above 3F = {terms[21] - terms[0]:.0f} cm^-1")
print(f"next term: L(L+1) = {next_L2:.3f}, S(S+1) = {abs(next_S2):.3f}")
for j, e1, ef, dc in zip(J, first, full, correction):
    print(f"J={j}: first order {e1:+.2f}, full d2 {ef:+.2f}, "
          f"difference {dc + 0.0:+.3f} cm^-1")
for i in (1, 2):
    print(f"interval J={J[i - 1]} to {J[i]}: first order "
          f"{first[i] - first[i - 1]:.2f}, full d2 {full[i] - full[i - 1]:.2f} cm^-1")
print(f"interval ratio: first order {(first[2] - first[1]) / (first[1] - first[0]):.4f}, "
      f"full d2 {(full[2] - full[1]) / (full[1] - full[0]):.4f}")
print(f"J=2 correction at zeta / at zeta/2 = {scaling:.3f}")
print("verified")
```

Printed output:

```
Hund terms of d^n; energies in units of zeta
n=1 L=2 S=0.5 determinant element=+1.00 lambda=+1.0000 ground J=1.5
n=2 L=3 S=1.0 determinant element=+1.50 lambda=+0.5000 ground J=2.0
n=3 L=3 S=1.5 determinant element=+1.50 lambda=+0.3333 ground J=1.5
n=4 L=2 S=2.0 determinant element=+1.00 lambda=+0.2500 ground J=0.0
n=5 L=0 S=2.5 determinant element=+0.00 lambda=undefined ground J=2.5
n=6 L=2 S=2.0 determinant element=-1.00 lambda=-0.2500 ground J=4.0
n=7 L=3 S=1.5 determinant element=-1.50 lambda=-0.3333 ground J=4.5
n=8 L=3 S=1.0 determinant element=-1.50 lambda=-0.5000 ground J=4.0
n=9 L=2 S=0.5 determinant element=-1.00 lambda=-1.0000 ground J=2.5
d3 4P: lambda/zeta = 0.3333, 1/(2S) = 0.3333
d3 2H: lambda/zeta = 0.2000, 1/(2S) = 1.0000
Ti 3d2 4s2, local exchange, no correlation
3d orbital energy = -27961 cm^-1
radial force balance ratio = 1.00000
one-electron ion, nuclear charge = 5
ion 3d zeta / Dirac value = 0.99977
zeta(3d) = 149.87 cm^-1
lambda(3F) = 74.93 cm^-1 = 9.291 meV
Slater F2 = 56434 cm^-1, F4 = 34616 cm^-1
next term above 3F = 9291 cm^-1
next term: L(L+1) = 6.000, S(S+1) = 0.000
J=2: first order -299.74, full d2 -305.36, difference -5.620 cm^-1
J=3: first order -74.93, full d2 -74.93, difference +0.000 cm^-1
J=4: first order +224.80, full d2 +223.24, difference -1.562 cm^-1
interval J=2 to 3: first order 224.80, full d2 230.42 cm^-1
interval J=3 to 4: first order 299.74, full d2 298.18 cm^-1
interval ratio: first order 1.3333, full d2 1.2940
J=2 correction at zeta / at zeta/2 = 3.937
verified
```
